# Convergence of the Bonča–Trugman variational method for the Holstein polaron, part 1

(Sections cited here and not found follow in the second part.)

The variational scheme described here for a lattice polaron has one control parameter, the number $N$ of generations kept, and the decision is where to stop. At large $N$, each generation about doubles the matrix and, by an asymptotic argument tested numerically below, divides the energy error by a factor $e^{2\kappa(k)}$ that depends on the momentum. For the model worked below, an error under $10^{-6}t$ takes 5 generations (59 states) at the zone centre and about 16 generations at the zone edge. An $N$ chosen by watching $k=0$ can therefore leave the bandwidth unconverged.

## Model and momentum basis

One electron moves on a chain of spacing $a$ with one dispersionless oscillator per site:

$$H=-t\sum_j\left(c^\dagger_{j+1}c_j+c^\dagger_jc_{j+1}\right)+\hbar\omega\sum_j b^\dagger_jb_j-g\sum_j c^\dagger_jc_j\left(b_j+b_j^\dagger\right),\qquad t,g,\hbar\omega>0 .$$

No charge appears, so the electromagnetic unit system plays no part. The wave number $k$ and the decay constant $\kappa$ are in units of $1/a$.

A configuration $s$ lists the phonon positions relative to the electron: $\{-1,0,0\}$ has one phonon to the left of the electron and two on its site. Let $|j;s\rangle$ have the electron at $j$ and normalized phonon occupations at $j+p$, $p\in s$. On $M$ sites,

$$|s,k\rangle=M^{-1/2}\sum_je^{ikj}|j;s\rangle .$$

A hop to the right leaves a phonon at $j+p=(j+1)+(p-1)$, so $c^\dagger_{j+1}c_j|j;s\rangle=|j+1;Ss\rangle$, where $S$ lowers every position by one. Relabelling $j+1\to j$ turns $e^{ikj}$ into $e^{-ik}e^{ikj}$, so the right hops send $|s,k\rangle$ to $e^{-ik}|Ss,k\rangle$, and the left hops give $e^{ik}|S^{-1}s,k\rangle$. $S$ permutes the basis, so $S^{-1}=S^\dagger=S^T$ and $\|S\|=1$. With $n$ the total phonon number and $b_0$ the oscillator on the electron's site,

$$H(k)=\hbar\omega\,n-t\left(e^{-ik}S+e^{ik}S^\dagger\right)-g\left(b_0+b_0^\dagger\right).$$

$M$ has dropped out, and the chain is taken infinite. The band energy $E(k)$ is the bottom of the spectrum of $H(k)$.

## Three generations by hand

Take $\hbar\omega=3t$, $g=t$, the values of the worked example, with energies in units of $t$.

Generation 0 is the phonon vacuum. $S$ maps it to itself, so $E_0=\varepsilon_k=-2t\cos k$.

Of the four off-diagonal operators $S,S^\dagger,b_0,b_0^\dagger$, only $b_0^\dagger$ makes a new state from the vacuum, namely $\{0\}$. The matrix has diagonal elements $\varepsilon_k,\hbar\omega$ and off-diagonal element $-g$, so

$$E_1=\tfrac12\left[\varepsilon_k+\hbar\omega-\sqrt{(\hbar\omega-\varepsilon_k)^2+4g^2}\right].$$

At $k=0$, $E_1=(1-\sqrt{29})/2$, a drop $D_0=E_0-E_1=0.1926$. At $k=\pi$, $E_1=(5-\sqrt5)/2$ and $D_0=0.6180$.

From $\{0\}$ three new states arise: $\{-1\}$ with element $-te^{-ik}$, $\{1\}$ with $-te^{ik}$, and $\{0,0\}$ with $-g\sqrt2$. None is linked to another, so each amplitude follows from its own row of the eigenvalue equation, for instance $(E-\hbar\omega)\phi_{\{-1\}}=-te^{-ik}\phi_{\{0\}}$. Inserting the three into the row of $\{0\}$, and the result into the vacuum row, gives

$$E-\varepsilon_k=\frac{g^2}{E-\hbar\omega-\dfrac{2t^2}{E-\hbar\omega}-\dfrac{2g^2}{E-2\hbar\omega}} .$$

At $k=0$ the program's drops give $E_2=-2-0.1926-0.0252=-2.2178$. The denominator is then $-5.2178+0.3833+0.2434=-4.5911$, and its inverse is $-0.2178$, as required. The hop phases have cancelled, because each was retraced; $k$ enters only through $\varepsilon_k$.

Generation 3 adds $\{0,0,0\}$, $\{-1,0\}$, $\{-1,-1\}$, $\{-2\}$ and the mirror images of the last three, seven states. Since $S^\dagger\{-1,0\}=\{0,1\}$, two states of one generation are now linked, and a loop closes:

$$\{0\}\xrightarrow{S}\{-1\}\xrightarrow{b_0^\dagger}\{-1,0\}\xrightarrow{S^\dagger}\{0,1\}\xrightarrow{b_0}\{1\}\xrightarrow{S}\{0\}.$$

Its phase $e^{-ik}e^{ik}e^{-ik}=e^{-ik}$ cannot be removed by rephasing the basis states, since such phases cancel around a closed loop. Electron and phonon have moved one site together. From $N=3$ on, the phonon-carrying states contribute their own dispersion.

## The algorithm

The generation $d(s)$ is the least number of applications of $S,S^\dagger,b_0,b_0^\dagger$ that leads from the vacuum to $s$, and $V_N$ is the span of all $s$ with $d(s)\le N$.

1. Store the vacuum with $d=0$. For $N=1,2,\dots$ apply the four operators to every state of shell $N-1$ and append each configuration not yet stored, with $d=N$.
2. Build sparse $n$, $S$ and $b_0^\dagger$ once, dropping elements that leave the list. They do not depend on $k$, $t$, $g$ or $\omega$.
3. Ordered by generation, $H_N(k)=P_NH(k)P_N$, with $P_N$ the projector on $V_N$, is a leading block of the largest matrix. Find its lowest eigenpair $E_N,\psi_N$, starting from $\psi_{N-1}$ padded with zeros.

If $H$ links $s$ to $s'$, a path to $s$ extends by one step to $s'$ and the reverse, so $|d(s)-d(s')|\le1$. Since $V_N\subset V_{N+1}$, the variational principle gives $E_N\ge E_{N+1}\ge E(k)$. The moment $\langle{\rm vac}|H^m|{\rm vac}\rangle$ is a sum over closed paths of $m$ steps, and a path that reaches shell $N+1$ needs at least $2N+2$ steps, so $H_N$ has exact vacuum moments up to order $2N+1$.

At order $2N+2$ the deficit is $\|(1-P_N)H^{N+1}|{\rm vac}\rangle\|^2$, because $H_N^{N+1}|{\rm vac}\rangle=P_NH^{N+1}|{\rm vac}\rangle$. For $N=3$, $t=g=1$, each of the 15 states of shell 4 has one shortest path, with squared amplitude equal to the product of its occupation factorials: 24 for $\{0,0,0,0\}$; 1 for $\{-3\}$; $2,1,1$ for $\{-2,-2\},\{-2,-1\},\{-2,0\}$; $6,2,2$ for $\{-1,-1,-1\},\{-1,-1,0\},\{-1,0,0\}$. With mirror images the sum is $24+2(1+4+10)=54$, and the program prints $16718.330-16664.330=54$ at $k=1$.

The matrix can be made real. Let $P$ mirror all positions, so $P^2=1$ and $PSP=S^T$. Expanding the phases, $H(k)=A_k+iB_k$ with $A_k=\hbar\omega n-g(b_0+b_0^\dagger)-t\cos k\,(S+S^T)$ and $B_k=t\sin k\,(S-S^T)$. $P$ commutes with $A_k$ and anticommutes with $B_k$. For the unitary $U=(1+iP)/\sqrt2$, $U^\dagger A_kU=A_k$ and

$$U^\dagger iB_kU=\tfrac i2\left(B_k+iB_kP-iPB_k+PB_kP\right)=\tfrac i2\left(2iB_kP\right)=-B_kP,$$

using $PB_kP=-B_k$ and $PB_k=-B_kP$. The product is symmetric, since $(B_kP)^T=-PB_k=B_kP$. Mirroring preserves $d$, so $U$ acts within each shell and leaves shell weights unchanged. The program tests both forms against an independently coded real-space ring of 9 sites that holds all $9\times27=243$ translates of $V_4$; the ring spectrum equals the union of the nine $H_4(k)$ spectra to $2.8\times10^{-14}t$.

## The size of the space

Let $L$ and $R$ be the distances of the farthest phonon to the left and right, zero if there is none. Then

$$d=n+L+R+\min(L,R).$$

Follow a path in fixed coordinates with the electron ending at 0. Phonons do not move, so each of the $n$ final phonons costs one creation on its own site, and the electron must visit $-L$ and $R$. The starting site is free, because the vacuum is translation invariant. If $-L$ is reached first, the walk needs at least $L+R$ hops to reach $R$ and $R$ more to return; in the other order it needs $L+R+L$. The shorter walk passes every site between the extremes, so all phonons can be created along it and the lower bound is attained.

Shell sizes are the coefficients of $G(x)=\sum_sx^{d(s)}$. A site with any occupation contributes $u=1/(1-x)$, an outermost site, which must be occupied, contributes $xu$. A side of extent $L\ge1$ thus gives $xu^L$, and site 0 gives $u$. One-sided configurations sum to $2x\sum_{L\ge1}(xu)^L=2x^2/(1-2x)$, using $xu/(1-xu)=x/(1-2x)$. For two-sided ones put $m=\min(L,R)\ge1$ and $j=|L-R|$. The term is $x^2(x^3u^2)^m(xu)^j$, counted twice for $j\ge1$. The $j$ sum is $1+2x/(1-2x)=1/(1-2x)$ and the $m$ sum is $x^3/[(1-x)^2-x^3]$. Hence

$$G(x)=\frac1{1-x}\left[1+\frac{2x^2}{1-2x}+\frac{x^5}{\left((1-x)^2-x^3\right)(1-2x)}\right].$$

For $|x|\le\frac12$, $|1-x|^2\ge\frac14>|x|^3$, so the pole nearest the origin is $x=\frac12$. There $(1-2x)G\to2\left(\frac12+\frac{1/32}{1/8}\right)=\frac32$, so shell $d$ tends to $\frac32\,2^d$ states and $\dim V_N$ to $3\cdot2^N$. The cubic changes sign between $0.5$ and $0.6$, and this nearby pole slows the approach: at $d=13$ the prefactor is $1.3252$ and the shell ratio $2.0375$. The program tests the formula for $d$ on all 21247 states of $V_{13}$ and the coefficients of $G$ against the search.

## Energy error and shell weights

Let $Q_N=1-P_N$ and $M>N$. Since $\psi_N\in V_M$, $\langle\psi_M|H|\psi_N\rangle=E_M\langle\psi_M|\psi_N\rangle$. Also $H\psi_N=P_NH\psi_N+Q_NH\psi_N=E_N\psi_N+Q_NH\psi_N$. Equating the two,

$$E_N-E_M=-\frac{\langle\psi_M|Q_NH|\psi_N\rangle}{\langle\psi_M|\psi_N\rangle}.$$

Only shell $N$ of $\psi_N$ and shell $N+1$ of $\psi_M$ enter, so the difference is a product of two small amplitudes, not a subtraction of two numbers of order $t$. The drops $D_N=E_N-E_{N+1}$ are computed this way. The program tests them against direct subtraction to $10^{-12}t$ and tests that all are positive.

Now assume that $E=E(k)$ is a simple eigenvalue with normalized vector $\psi$ and that the rest of the spectrum lies at or above $E+\Delta$, $\Delta>0$. Let $\psi^{(d)}$ be the part of $\psi$ in shell $d$, $w_d=\|\psi^{(d)}\|^2$, $W_N=\sum_{d>N}w_d$, and $Z=w_0$.

For a lower bound write $\psi_N=c\psi+\chi$ with $\chi\perp\psi$. Then $E_N-E=\langle\chi|H-E|\chi\rangle\ge\Delta(1-|c|^2)$, and $|c|=|\langle P_N\psi|\psi_N\rangle|\le\sqrt{1-W_N}$ by the Schwarz inequality.

For an upper bound use the trial vector $\varphi=P_N\psi$, of squared norm $1-W_N$. From $(H-E)\psi=0$, $(H-E)\varphi=-(H-E)Q_N\psi$, so $\langle\varphi|H-E|\varphi\rangle=-\langle\psi^{(N)}|H|\psi^{(N+1)}\rangle$. The block of $H$ from shell $N$ to shell $N+1$ contains the hops, of norm at most $2t$, and $gb_0^\dagger$, of norm at most $g\sqrt{N+1}$ because $n\le d=N$. The operator $b_0$ lowers $n$ at fixed $L,R$ and so lowers $d$. Together,

$$\Delta\,W_N\;\le\;E_N-E\;\le\;\frac{\left(2t+g\sqrt{N+1}\right)\sqrt{w_Nw_{N+1}}}{1-W_N}.$$

If $w_d\propto e^{-2\kappa d}$, both sides fall as $e^{-2\kappa N}$ apart from the factor $\sqrt{N+1}$, so the energy error has the decay rate of the shell weights. The program tests both inequalities for $N=0$ to 9 with $V_{11}$ as the full space and its own gap as $\Delta$. At $N=6$ it finds $3.77\times10^{-9}\le8.80\times10^{-9}\le2.76\times10^{-8}$ at $k=0$ and $1.57\times10^{-3}\le4.01\times10^{-3}\le2.69\times10^{-2}$ at $k=\pi$, in units of $t$.

## When there is a gap

For any $\delta>0$, expanding $\delta\,(b_0^\dagger-g/\delta)(b_0-g/\delta)\ge0$ gives

$$\delta\,b_0^\dagger b_0-g(b_0+b_0^\dagger)\ge-g^2/\delta .$$

With $n\ge b_0^\dagger b_0$ and hopping bounded below by $-2t$, this yields $H\ge(\hbar\omega-\delta)\,n-g^2/\delta-2t$. For $\delta<\hbar\omega$ and a normalized vector orthogonal to the vacuum, $n\ge1$ and the energy is at least $\hbar\omega-\delta-g^2/\delta-2t$, which is largest at $\delta=g$. So for $g<\hbar\omega$ every such vector has energy at least

$$E_*=-2t+\hbar\omega-2g .$$

Any two-dimensional subspace contains a vector orthogonal to the vacuum, so the spectral subspace of $H(k)$ below $E_*$ has dimension at most one. If some $E_N(k)<E_*$, that dimension is one, $\Delta\ge E_*-E_N(k)>0$, and $Z>0$, since $Z=0$ would force $E\ge E_*$. In the example $E_*=-t$, which proves the gap at $k=0$ and $\pi/4$ but not at $\pi/2$, $3\pi/4$ or $\pi$.

An upper limit on the gap comes from a distant phonon. Take any $\chi$ whose phonons lie near the electron and $\Phi=\sum_rf(r)\,b_r^\dagger\chi$ with $f$ supported far outside. Then $S\Phi=\sum_rf(r+1)\,b_r^\dagger S\chi$ and $S^\dagger\Phi=\sum_rf(r-1)\,b_r^\dagger S^\dagger\chi$. For $f(r)=e^{i(k-p)r}$ the factors combine as $e^{-ik}f(r+1)=e^{-ip}f(r)$ and $e^{ik}f(r-1)=e^{ip}f(r)$, so that, away from the ends of the support,

$$H(k)\,\Phi=\sum_rf(r)\,b_r^\dagger\left[\hbar\omega+H(p)\right]\chi .$$

The phonon carries momentum $k-p$ and the rest is a polaron of momentum $p$. Choose $p=0$, $\chi=\psi_N(0)$, and multiply $f$ by the envelope $\sin[\pi(r-r_0)/(\ell+1)]$ on the $\ell$ sites after $r_0$. The envelope is the lowest mode of an open chain, so it multiplies the hopping expectation by $\cos[\pi/(\ell+1)]$, which tends to 1. Well-separated windows give infinitely many orthogonal trial states, not linked by $H$, with energy as close to $E_N(0)+\hbar\omega$ as desired. Therefore $E(k)\le E(0)+\hbar\omega$ and $\Delta\le E(0)+\hbar\omega-E(k)$ at every $k$. The point $k=0$ is the band minimum: each off-diagonal element of $H(0)$ is minus the modulus of the corresponding element of $H(k)$, and the vacuum element obeys $-2t\le\varepsilon_k$, so replacing the amplitudes of any vector by their moduli gives an expectation of $H(0)$ no larger than that of $H(k)$, and $E(0)\le E(k)$. Hence the bandwidth cannot exceed $\hbar\omega$.

That nothing else lies below this threshold is not proved here. The threshold is $0.78018\,t$, and the second level of $V_{11}$ is $0.80051$, $0.83926$, $0.86066\,t$ at $k=0,\pi/2,\pi$; the program tests that each lies above $E_*$ and within $0.2\,t$ of the threshold. These values are upper bounds on the true second level, so for $k\ge\pi/2$ the gap is a condition with numerical support.

## Proof of exponential convergence

Given $\Delta>0$ and $Z>0$, a Combes–Thomas estimate shows that $w_d$ decays exponentially. Fix $\alpha>0$ and an integer $D$, and let $\Gamma=e^{\alpha\min(d,D)}$, diagonal and bounded with bounded inverse. Put $Y=\Gamma H\Gamma^{-1}-H$.

Its elements are $H_{ss'}(\Gamma_s/\Gamma_{s'}-1)$. They vanish on the diagonal, and for linked states $\Gamma_s/\Gamma_{s'}\in\{1,e^{\pm\alpha}\}$, with $1-e^{-\alpha}\le e^\alpha-1$. So $|Y_{ss'}|$ is at most $(e^\alpha-1)$ times the element of $t(S+S^\dagger)+g(b_0+b_0^\dagger)$. Apply that operator to the vector of moduli $|\chi_s|$, and use $\|b_0v\|^2\le\langle v|n|v\rangle$ and $\|b_0^\dagger v\|^2\le\langle v|n+1|v\rangle$. These expectations are the same for $\chi$ and its moduli because $n$ is diagonal, so

$$\|Y\chi\|\le(e^\alpha-1)\left[2t\|\chi\|+2g\|(n+1)^{1/2}\chi\|\right].$$

The operator inequality above with $\delta=\hbar\omega/2$ reads $H\ge\hbar\omega n/2-2g^2/\hbar\omega-2t$, which rearranges to

$$n+1\le A+\frac{2(H-E)}{\hbar\omega},\qquad A=1+\frac2{\hbar\omega}\left(E+2t+\frac{2g^2}{\hbar\omega}\right)\ge1 .$$

Let $R(z)=(H-z)^{-1}$ on the circle $|z-E|=\Delta/2$. A spectral value $E+x$ has $x=0$, at distance $\Delta/2$ from $z$, or $x\ge\Delta$, at distance at least $y=x-\Delta/2\ge\Delta/2$. Hence $\|R\|\le2/\Delta$. Since $R$ is a function of $H$, $\|(n+1)^{1/2}R\|^2$ is bounded by the largest value of $(A+2x/\hbar\omega)/|E+x-z|^2$. For $x\ge\Delta$ this is at most $(A+\Delta/\hbar\omega)/y^2+2/(\hbar\omega y)$, which decreases with $y$ and equals $(4/\Delta^2)(A+2\Delta/\hbar\omega)$ at $y=\Delta/2$; the value $4A/\Delta^2$ at $x=0$ is smaller. Therefore

$$\|YR(z)\|\le q=(e^\alpha-1)\,\frac2\Delta\left[2t+2g\sqrt{A+2\Delta/\hbar\omega}\right].$$

Choose $\alpha$ so that $q<1$. From $H+Y-z=(1+YR)(H-z)$ follows $\Gamma R\Gamma^{-1}=(H+Y-z)^{-1}=R(1+YR)^{-1}$, and the geometric series bounds its norm by $(2/\Delta)/(1-q)$. The circle encloses only $E$, so $|\psi\rangle\langle\psi|=-\frac1{2\pi i}\oint R\,dz$. Its length is $\pi\Delta$, which gives $\|\Gamma|\psi\rangle\langle\psi|\Gamma^{-1}\|\le\frac{\pi\Delta}{2\pi}\frac{2/\Delta}{1-q}=\frac1{1-q}$. Acting on the vacuum, which $\Gamma^{-1}$ leaves unchanged, the operator gives $\Gamma\psi\,\langle\psi|{\rm vac}\rangle$, of norm $\sqrt Z\,\|\Gamma\psi\|$. The bound does not depend on $D$, so for $D\to\infty$

$$\|e^{\alpha d}\psi\|\le K=\frac1{(1-q)\sqrt Z},\qquad w_d\le K^2e^{-2\alpha d}.$$

With $1-W_N\ge Z$ the upper bound on the error becomes

$$0\le E_N-E\le\frac{K^2}{Z}\left(2t+g\sqrt{N+1}\right)e^{-\alpha(2N+1)} .$$

At $k=0$ the proved gap is $\Delta=-1+2.21982=1.21982\,t$; a value below the true gap, and $E_{13}\ge E$ in $A$, only weaken the bound. Then $A=1+\frac23(-2.21982+2+0.66667)=1.29790$, $\sqrt{A+0.81321}=1.45297$, and the coefficient of $e^\alpha-1$ is $(2/1.21982)(2+2.90594)=8.0437$. So $q=\frac12$ at $\alpha=\ln(1+0.5/8.0437)=0.06031$, and $q=1$ at $\alpha=0.11718$. The program tests $\|YR\|\le\frac12$ in $V_6$, with the constants of $V_6$, at seven points of the circle (largest value $0.1007$), and $\|e^{\alpha d}\psi\|\le K$ in $V_{13}$ ($1.00375$ against $2.05368$). The theorem proves that the convergence is at least exponential. Its $\alpha$ is a lower bound on the decay constant, more than ten times below the value found next.

Given a gap and a nonzero vacuum weight, the energy error has been shown to fall at least exponentially with the number of generations, but the proved constant is only a lower bound on the decay constant. What remains is to find the actual rate at each momentum and, from it, the number of generations the worked example needs.
